**Onset of the stress-driven instability of a crystal surface under gravity**

A stressed crystal in its liquid first becomes unstable at the wavelength λc = 2π√(Γ/(Dg)) and the stress σc = [E√(ΓDg)/(1−ν²)]^½. Here Γ is the surface stiffness, D the magnitude of the density difference, g gravity, E the Young modulus and ν the Poisson ratio. The program solves the elastic problem on a corrugated surface, integrates the elastic, surface and gravity energies, and searches numerically for the lowest threshold stress. It asserts that this search agrees with both formulas to within 0.1%, and that changing the elastic constants leaves the onset wavelength unchanged to the same tolerance. It also asserts the surface stress, the relaxation energy, the edges of the unstable band and the softest wavelength at 1.2 times the threshold. For the round model parameters the output gives 6.688 mm and 2.515 kPa from both routes. For ice on water, with rough inputs, it gives an isothermal onset at about 38 mm, which an estimated thermal term shifts to about 1.0 mm at a gradient of 1 K/m if the corrugation leaves the temperature field undistorted. Ice conducts heat about four times better than water, so with 1 K/m in the water the onset is nearer 1.6 mm.

## Check in Python

```python
"""
Result under test: a stressed crystal in its liquid, stabilised by gravity,
first becomes unstable at
    wavelength = 2 pi sqrt(stiffness / (D g)),
    stress^2   = E sqrt(stiffness D g) / (1 - nu^2).
D: magnitude of density difference, g: gravity, E: Young modulus,
nu: Poisson ratio, stress: in-plane minus normal stress, stiffness: gamma+gamma''.
The numerical side solves elasticity on a corrugated surface h = a cos(kx),
integrates all energies and searches for the lowest threshold stress.
SI units inside the program.
"""
import numpy as np
from scipy.constants import g, zero_Celsius
from scipy.optimize import minimize_scalar

STEEPNESS = 0.01          # a*k, small enough for second-order energies
POINTS = 32               # points along one wavelength
HARMONICS = 4
NODES, WEIGHTS = np.polynomial.legendre.leggauss(60)


def stress_modes(k, x, z):
    """Decaying Airy solutions; each entry holds (sxx, szz, sxz)."""
    modes = []
    for n in range(1, HARMONICS + 1):
        q = n * k
        c = np.cos(q * x) * np.exp(q * z)
        s = np.sin(q * x) * np.exp(q * z)
        modes.append((c, -c, s))
        modes.append(((2 + q * z) * c, -q * z * c, (1 + q * z) * s))
    return np.array(modes)


def surface_shape(k):
    x = np.arange(POINTS) * 2 * np.pi / (k * POINTS)
    height = STEEPNESS / k * np.cos(k * x)
    slope = -STEEPNESS * np.sin(k * x)
    return x, height, slope


def elastic_response(k, young, nu):
    """Energy change per area at unit stress, and surface stress."""
    x, h, slope = surface_shape(k)
    m = stress_modes(k, x, h)
    traction_x = m[:, 2] - slope * m[:, 0]
    traction_z = m[:, 1] - slope * m[:, 2]
    matrix = np.hstack([traction_x, traction_z]).T
    target = np.hstack([slope, np.zeros(POINTS)])
    coef = np.linalg.lstsq(matrix, target, rcond=None)[0]
    residual = np.max(np.abs(matrix @ coef - target))
    assert residual < 1e-8
    tangential = 1 + np.tensordot(coef, m[:, 0] + m[:, 1], axes=1)

    depth = 20 / k * (NODES + 1)
    weight = 20 / k * WEIGHTS
    xx = np.broadcast_to(x, (len(depth), POINTS))
    zz = h[None, :] - depth[:, None]
    sxx, szz, sxz = np.tensordot(coef, stress_modes(k, xx, zz), axes=1)
    sxx = sxx + 1

    def density(a, b, c):
        return (1 + nu) / (2 * young) * (
            a**2 + b**2 + 2 * c**2 - nu * (a + b)**2)

    excess = density(sxx, szz, sxz) - density(1.0, 0.0, 0.0)
    energy = np.mean(weight @ excess) + density(1.0, 0.0, 0.0) * np.mean(h)
    return energy, tangential


def restoring_energy(k, stiffness, restoring):
    """Anisotropic surface energy plus weight energy, per area."""
    x, h, slope = surface_shape(k)
    aniso = 0.02
    gamma0 = stiffness / (1 - 15 * aniso)   # gamma + gamma'' at zero tilt

    def gamma(angle):
        return gamma0 * (1 + aniso * np.cos(4 * angle))

    surface = np.mean(gamma(np.arctan(slope)) * np.sqrt(1 + slope**2)
                      - gamma(0.0))
    return surface + np.mean(restoring * h**2 / 2)


def threshold(k, stiffness, restoring, young, nu):
    relax = elastic_response(k, young, nu)[0]
    return np.sqrt(restoring_energy(k, stiffness, restoring) / -relax)


def numerical_onset(stiffness, restoring, young, nu):
    found = minimize_scalar(
        lambda u: threshold(np.exp(u), stiffness, restoring, young, nu),
        bounds=(np.log(10.0), np.log(1e5)), method="bounded",
        options={"xatol": 1e-7})
    return 2 * np.pi / np.exp(found.x), found.fun


def formula_onset(stiffness, restoring, young, nu):
    wavelength = 2 * np.pi * np.sqrt(stiffness / restoring)
    stress = np.sqrt(young * np.sqrt(stiffness * restoring) / (1 - nu**2))
    return wavelength, stress


def close(a, b, tol=1e-3):
    return abs(a / b - 1) < tol


# Model crystal: round parameters
stiff, drho, young, nu = 2e-4, 18.0, 30e6, 0.33
weight_coef = drho * g
case = (stiff, weight_coef, young, nu)
lam, sig = formula_onset(*case)
lam_num, sig_num = numerical_onset(*case)
assert close(lam, lam_num) and close(sig, sig_num)
assert abs(lam_num * 1e3 - 6.7) < 0.05
kc = 2 * np.pi / lam

# Elastic field and relaxation energy at a wavenumber unrelated to onset
k_test = 2500.0
energy, tangential = elastic_response(k_test, young, nu)
stress_slope = (tangential[0] - tangential[POINTS // 2]) / (2 * STEEPNESS)
energy_formula = -(1 - nu**2) * STEEPNESS**2 / (2 * young * k_test)
assert close(stress_slope, -2.0)
assert close(energy, energy_formula)

# The onset wavelength must not depend on the elastic constants
lam_other, sig_other = numerical_onset(stiff, weight_coef, 4 * young, 0.2)
assert close(lam_other, lam_num)
assert not close(sig_other, sig_num, 0.1)

# Without gravity the threshold falls as the square root of k
no_gravity = [threshold(k, stiff, 0.0, young, nu) for k in (100.0, 400.0)]
assert close(no_gravity[1] / no_gravity[0], 2.0)

# Above onset: band edges and softest wavelength
ratio = 1.2
root = np.sqrt(ratio**4 - 1)
k_low, k_high = kc * (ratio**2 - root), kc * (ratio**2 + root)
for edge in (k_low, k_high):
    assert close(threshold(edge, *case), ratio * sig_num)


def energy_coefficient(k):
    total = (restoring_energy(k, stiff, weight_coef)
             + (ratio * sig)**2 * elastic_response(k, young, nu)[0])
    return 4 * total * k**2 / STEEPNESS**2


soft = minimize_scalar(energy_coefficient, bounds=(0.2 * kc, 5 * kc),
                       method="bounded", options={"xatol": 1e-4})
assert soft.fun < 0 and close(soft.x, ratio**2 * kc)

# Neglected effects for the model crystal
thickness = 0.010
kh = kc * thickness
strain = sig * (1 - nu**2) / young
finite_depth = kh**2 * np.exp(-2 * kh)
assert strain < 1e-3 and finite_depth < 1e-3

# Ice floating on water: rough typical values
ice_stiff, ice_drho, ice_young, ice_nu = 0.03, 83.0, 9e9, 0.33
ice_density, latent, creep = 917.0, 3.34e5, 2.4e-24
ice_weight = ice_drho * g
ice_lam, ice_sig = formula_onset(ice_stiff, ice_weight, ice_young, ice_nu)
ice_num = numerical_onset(ice_stiff, ice_weight, ice_young, ice_nu)
assert close(ice_lam, ice_num[0]) and close(ice_sig, ice_num[1])
thermal = ice_density * latent / zero_Celsius   # J/m^3 per K, for an undistorted temperature field
equal_gradient = ice_weight / thermal
gradient = 1.0
hot = (ice_stiff, ice_weight + thermal * gradient, ice_young, ice_nu)
hot_lam, hot_sig = formula_onset(*hot)
hot_num = numerical_onset(*hot)
assert close(hot_lam, hot_num[0]) and close(hot_sig, hot_num[1])
# incompressible plane-strain creep: deviatoric stress is half the load
creep_rate = creep * (ice_sig / 2)**3
ice_strain = ice_sig * (1 - ice_nu**2) / ice_young
creep_time = ice_strain / creep_rate

print("MODEL CRYSTAL")
print(f"stiffness = {stiff:.4f} J/m^2")
print(f"density difference = {drho:.0f} kg/m^3")
print(f"gravity = {g:.5f} m/s^2")
print(f"Young modulus = {young/1e6:.0f} MPa, Poisson ratio = {nu:.2f}")
print(f"density difference times gravity = {weight_coef:.2f} N/m^3")
print(f"capillary length 1/k = {1e3/kc:.4f} mm")
print(f"onset wavelength, formula = {lam*1e3:.3f} mm")
print(f"onset wavelength, numerical = {lam_num*1e3:.3f} mm")
print(f"threshold stress, formula = {sig/1e3:.3f} kPa")
print(f"threshold stress, numerical = {sig_num/1e3:.3f} kPa")
print(f"surface stress change / (stress a k) = {stress_slope:.4f}")
print(f"elastic energy, numerical/formula = {energy/energy_formula:.5f}")
print(f"onset wavelength, other elasticity = {lam_other*1e3:.3f} mm")
print(f"stress / threshold in band example = {ratio:.1f}")
print(f"band, shortest wavelength = {2e3*np.pi/k_high:.2f} mm")
print(f"band, longest wavelength = {2e3*np.pi/k_low:.2f} mm")
print(f"softest wavelength, numerical = {2e3*np.pi/soft.x:.2f} mm")
print(f"neglected: elastic strain at threshold = {strain:.1e}")
print(f"crystal thickness = {thickness*1e3:.0f} mm")
print(f"neglected: finite-thickness estimate = {finite_depth:.1e}")
print("ICE ON WATER (rough inputs)")
print(f"stiffness = {ice_stiff:.2f} J/m^2")
print(f"density difference = {ice_drho:.0f} kg/m^3")
print(f"Young modulus = {ice_young/1e9:.0f} GPa, Poisson = {ice_nu:.2f}")
print(f"ice density = {ice_density:.0f} kg/m^3")
print(f"latent heat = {latent/1e3:.0f} kJ/kg")
print(f"melting temperature = {zero_Celsius:.2f} K")
print(f"creep coefficient = {creep:.1e} Pa^-3 s^-1")
print(f"isothermal onset wavelength = {ice_lam*1e3:.1f} mm")
print(f"isothermal threshold stress = {ice_sig/1e6:.3f} MPa")
print(f"undistorted gradient equal to gravity = {equal_gradient*1e3:.2f} mK/m")
print(f"undistorted test gradient = {gradient:.1f} K/m")
print(f"onset wavelength with gradient = {hot_lam*1e3:.2f} mm")
print(f"threshold stress with gradient = {hot_sig/1e6:.2f} MPa")
print(f"elastic strain at isothermal threshold = {ice_strain:.1e}")
print(f"creep rate at isothermal threshold = {creep_rate:.1e} 1/s")
print(f"creep relaxation time = {creep_time/3600:.1f} h")
print("tests ok")
```

Running it gives:

```
MODEL CRYSTAL
stiffness = 0.0002 J/m^2
density difference = 18 kg/m^3
gravity = 9.80665 m/s^2
Young modulus = 30 MPa, Poisson ratio = 0.33
density difference times gravity = 176.52 N/m^3
capillary length 1/k = 1.0644 mm
onset wavelength, formula = 6.688 mm
onset wavelength, numerical = 6.688 mm
threshold stress, formula = 2.515 kPa
threshold stress, numerical = 2.515 kPa
surface stress change / (stress a k) = -1.9998
elastic energy, numerical/formula = 0.99993
onset wavelength, other elasticity = 6.688 mm
stress / threshold in band example = 1.2
band, shortest wavelength = 2.70 mm
band, longest wavelength = 16.56 mm
softest wavelength, numerical = 4.64 mm
neglected: elastic strain at threshold = 7.5e-05
crystal thickness = 10 mm
neglected: finite-thickness estimate = 6.1e-07
ICE ON WATER (rough inputs)
stiffness = 0.03 J/m^2
density difference = 83 kg/m^3
Young modulus = 9 GPa, Poisson = 0.33
ice density = 917 kg/m^3
latent heat = 334 kJ/kg
melting temperature = 273.15 K
creep coefficient = 2.4e-24 Pa^-3 s^-1
isothermal onset wavelength = 38.1 mm
isothermal threshold stress = 0.223 MPa
undistorted gradient equal to gravity = 0.73 mK/m
undistorted test gradient = 1.0 K/m
onset wavelength with gradient = 1.03 mm
threshold stress with gradient = 1.36 MPa
elastic strain at isothermal threshold = 2.2e-05
creep rate at isothermal threshold = 3.3e-09 1/s
creep relaxation time = 1.8 h
tests ok
```
